Mean-field hysteresis criticality of the zero-temperature random-field Ising model

1. Premises

Consider N spins s_i = ±1 with magnetisation M = (1/N) Σ_i s_i and energy

E = −(J/N) Σ_(i<j) s_i s_j − Σ_i (H + f_i) s_i.   (1)

Every pair of spins is coupled with the same strength J/N, where J > 0. H is the external field and f_i is a random field fixed in time. J, H and f_i have the dimension of energy. The results below hold under four premises.

(a) The f_i are independent and have the Gaussian density

ρ(f) = exp(−f²/2R²)/(√(2π) R),   (2)

whose standard deviation R measures the disorder.

(b) The temperature is zero: a spin flips if flipping it alone lowers E, and otherwise keeps its direction.

(c) On the rising branch H starts at −∞ with all spins down. It increases so slowly that it is constant while one flip sets off others. A spin flipped by the increase of H, together with all flips that follow at that field, is an avalanche. Its size S counts all these spins, the first included. The falling branch starts at H = +∞ with all spins up.

(d) The limit N → ∞ is taken first. Avalanche statistics refer to sizes S that stay fixed in this limit.

By (1), flipping spin i changes the energy by 2 s_i h_i, where

h_i = (J/N) Σ_(j≠i) s_j + H + f_i = JM + H + f_i − J s_i/N.

By (b), a spin flips when its sign is opposite to that of h_i. The last term vanishes for N → ∞, and all spins then feel a common field

b = JM + H

in addition to their own f_i. On the rising branch an increase of H raises every h_i, and an upward flip raises the h_i of all other spins. No spin therefore flips back, and spin i turns up once, when b passes its threshold −f_i.

Reversing the signs of all s_i, all f_i and H leaves (1) and (2) unchanged. The falling branch is thus the image of the rising branch under (H, M) → (−H, −M), and it suffices to treat the rising one.

2. The magnetisation curve

When the system is at rest, the spins with f_i < −b are down and the others are up. By the law of large numbers the fraction of down spins is the integral of ρ up to −b, so

M = 1 − 2 ∫ from −∞ to −b of ρ(f) df = erf[(JM + H)/(√2 R)].   (3)

This equation can have several solutions, and the dynamics selects one. Call its right side F(M, H); it increases with both arguments. A round of flips replaces M by F(M, H). Let M* be any solution at the field H. If M ≤ M* and H′ ≤ H, then F(M, H′) ≤ F(M*, H) = M*. A system that starts from M = −1 therefore cannot pass M* while the field rises to H. Since it comes to rest at a solution, it rests at the smallest one. By symmetry the falling branch follows the largest solution.

To find all solutions, introduce u = b/R. Equation (3) and the definition of b give the curve in parametric form:

M(u) = erf(u/√2),   H(u) = Ru − J erf(u/√2).   (4)

M increases with u, so the smallest M at a given field belongs to the smallest root u of H(u) = H. Define the dimensionless quantity

n = 2Jρ(−JM − H).   (5)

Inserting (2) gives

n = K exp(−u²/2),   K = R_c/R,   R_c = √(2/π) J.   (6)

Numerically R_c = 0.798 J. The derivative of erf(u/√2) is √(2/π) exp(−u²/2), so differentiation of (4) yields

dM/du = Rn/J,   dH/du = R(1 − n),   (7)

and the slope of the magnetisation curve is

dM/dH = n/[J(1 − n)] = 2ρ(−b)/(1 − n).   (8)

3. The critical disorder

By (6), n has its maximum K at u = 0. This separates three cases.

For R > R_c we have K < 1, so n < 1 everywhere and H(u) increases strictly. Equation (3) has one solution at each field. M(H) is continuous with finite slope, and the rising and falling branches coincide.

For R = R_c the derivative dH/du vanishes at the single point u = 0. H(u) still increases strictly and M(H) is continuous, but its slope diverges at H = 0, M = 0. This is the critical point.

For R < R_c we have K > 1, and n exceeds 1 in the interval −u_s < u < u_s, where

u_s = √(2 ln K).   (9)

The odd function H(u) rises to a local maximum at −u_s, falls through zero to a local minimum at +u_s, and then rises without bound. The height of the maximum is

H_s = J erf(u_s/√2) − R u_s > 0.   (10)

As the field rises, the smallest root moves up to −u_s, which it reaches at H = H_s. For larger fields no root remains in that region. The system moves to the root u_j > u_s defined by H(u_j) = H_s, and the magnetisation jumps by

ΔM = erf(u_j/√2) + erf(u_s/√2).   (11)

The falling branch jumps at −H_s. Thus for R < R_c the curve M(H) has a jump, and the two branches enclose a hysteresis loop of width 2H_s.

4. The exponents β and δ

Measure the distance from the critical disorder by

r = 1 − K = (R − R_c)/R.

Define β by ΔM ∝ |r|^β as r → 0 from below, and δ by |H| ∝ |M|^δ at r = 0 as M → 0. The expansion erf(u/√2) = √(2/π)(u − u³/6 + …), inserted in (4), gives

H/R = ru + Ku³/6 + O(u⁵).

Let r → 0 with u of order |r|^(1/2). The terms ru and u³/6 are then both of order |r|^(3/2). The term in u⁵ and the difference between Ku³/6 and u³/6 are of order |r|^(5/2). To leading order, therefore,

H/R = ru + u³/6,   M = √(2/π) u.   (12)

For r < 0 the cubic has its local maximum at u = −u_s with u_s² = 2|r|, and its value there is H_s/R = u_s³/3. The landing point follows from the factorisation

−u_s² u/2 + u³/6 − u_s³/3 = (u + u_s)²(u − 2u_s)/6,

which shows that u_j = 2u_s. The jump in u is 3u_s, so

ΔM = 6 (|r|/π)^(1/2),   H_s = (R_c/3)(2|r|)^(3/2),   (13)

where R has been replaced by R_c to the same order. Hence β = 1/2.

At r = 0, eliminating u from (12) gives

H = (R_c/6)(π/2)^(3/2) M³ = (π/12) J M³,   (14)

and hence δ = 3.

Both results are contained in one scaling form. Put u = |r|^(1/2) v. Then (12) becomes

M = √(2/π) |r|^(1/2) v,   H/(R_c |r|^(3/2)) = ±v + v³/6,   (15)

where ± is the sign of r and v is the smallest real root on the rising branch. The ratio M/|r|^β depends on H and |r| through the single combination H/|r|^(βδ), with βδ = 3/2.

5. Avalanches as a branching process

The N thresholds −f_i are independent points on the b axis, with mean density Nρ(−b). The number of them in a window of width proportional to 1/N is binomial, with N trials and a probability proportional to 1/N. By the Poisson limit theorem this number becomes Poisson distributed as N → ∞, and the numbers in disjoint windows become independent.

One flip raises M by 2/N and therefore raises b by 2J/N. It sweeps out a new window of that width, and each spin whose threshold lies in the window flips in turn. The mean number of these spins is

Nρ(−b) × 2J/N = 2Jρ(−JM − H) = n.

The quantity defined in (5) is thus the branching ratio, the mean number of flips caused directly by one flip. Successive flips sweep out adjacent windows that do not overlap, so their numbers of offspring are independent. During an avalanche of size S the field b moves by 2JS/N, which tends to zero by (d), so n is the same for all its flips. An avalanche is therefore a branching process with Poisson offspring of mean n. By Section 3, every state in which the system rests has n ≤ 1.

Let P(S) be the probability that an avalanche has size S, and let g(ξ) = Σ_S P(S) ξ^S. The first spin contributes a factor ξ. With probability exp(−n) n^j/j! it has j offspring, and each of them starts an independent copy of the process. Summing over j gives

g = ξ Σ_j exp(−n) n^j g^j/j! = ξ exp[n(g − 1)].   (16)

The probability q = g(1) that the avalanche ends satisfies q = exp[n(q − 1)]. For q < 1 and 0 < n ≤ 1 we have exp[n(q − 1)] > 1 + n(q − 1) ≥ q, so no such q is a solution. Hence q = 1, and P(S) is normalised.

Differentiating (16) at ξ = 1 gives ⟨S⟩ = 1 + n⟨S⟩ for the mean size, so that for n < 1

⟨S⟩ = 1/(1 − n).   (17)

Between avalanches M is constant and db = dH. An increase dH therefore starts Nρ(−b) dH avalanches on average, and each raises M by 2⟨S⟩/N on average. The product gives dM/dH = 2ρ(−b)/(1 − n), which reproduces (8). The divergence of the slope at n = 1 is the divergence of the mean avalanche size.

The whole distribution follows from the Lagrange inversion theorem. If g = ξΦ(g), with Φ analytic at zero and Φ(0) ≠ 0, then the coefficient of ξ^S in g equals 1/S times the coefficient of g^(S−1) in Φ(g)^S. Here Φ(g)^S = exp(−nS) exp(nSg), in which that coefficient is exp(−nS)(nS)^(S−1)/(S − 1)!. Therefore

P(S) = (nS)^(S−1) exp(−nS)/S!,   S = 1, 2, 3, …   (18)

6. The exponents τ and σ

Stirling's formula, S! = √(2πS) S^S exp(−S) [1 + O(1/S)], turns (18) for large S into

P(S) ≈ S^(−3/2) exp(−S/S_c)/(√(2π) n),   1/S_c = n − 1 − ln n.   (19)

The cutoff S_c is finite for n < 1 and diverges as n → 1. With t = 1 − n,

1/S_c = −t − ln(1 − t) = t²/2 + t³/3 + …

Take the scaling limit S → ∞, t → 0 with St² fixed. Then St³ → 0 and the prefactor 1/n tends to 1, which leaves

P(S) ≈ (2π)^(−1/2) S^(−3/2) exp[−(1 − n)² S/2].   (20)

At n = 1 the distribution has the power-law tail S^(−τ) with τ = 3/2. This happens at the critical point, and for R < R_c at the field H_s where the jump begins.

Near the critical point, (6) gives to leading order

1 − n = r + u²/2 = |r|(±1 + v²/2),   (21)

with v the scaled variable of (15). The cutoff is then

S_c = 2/[r²(±1 + v²/2)²].   (22)

Define σ by S_c ∝ |r|^(−1/σ) at fixed H/|r|^(βδ), that is, at fixed v. Equation (22) gives σ = 1/2. At H = 0, for example, v = 0 and S_c = 2/r² above the critical disorder, while v² = 6 and S_c = 1/(2r²) below it.

At r = 0, equations (12) and (21) give 1 − n = (6|H|/R_c)^(2/3)/2, so S_c ∝ |H|^(−4/3). Avalanches of size S therefore escape the cutoff within a field interval whose width scales as S^(−3/4). The exponent 3/4 equals σβδ.

7. The distribution integrated over the loop

Let D(S) be the number of avalanches of size S per spin, counted along the whole rising branch. The falling branch contributes the same number, so a full cycle of the field gives 2D(S). Since ρ(−b) dH avalanches per spin start in the interval dH,

D(S) = ∫ ρ(−b) P(S) dH.

Change the variable to u. With dH = R(1 − n) du from (7) and Rρ(−b) = exp(−u²/2)/√(2π), this becomes

D(S) = (2π)^(−1/2) ∫ exp(−u²/2) (1 − n) P(S) du.   (23)

For R ≥ R_c the integral covers the whole u axis. For R < R_c it omits the interval from −u_s to u_j, which is crossed in the jump. For R ≥ R_c, multiplying (23) by S, summing and using (17) gives Σ_S S D(S) = 1: each spin belongs to one avalanche.

For large S insert (19). By (6), exp(−u²/2)/n = 1/K, so

D(S) ≈ [S^(−3/2)/(2πK)] ∫ (1 − n) exp(−S/S_c) du.   (24)

Every range of u in which n stays a finite distance below 1 contributes an amount that falls exponentially with S. A power law can therefore arise from the neighbourhoods of points where n approaches 1, and from nowhere else.

For r ≥ 0 near the critical point, that neighbourhood lies around u = 0. Put u = S^(−1/4) λ and r = S^(−1/2) x, and let S → ∞ at fixed x. By (21), 1 − n = S^(−1/2)(x + λ²/2), while K → 1 and S/S_c → (x + λ²/2)²/2. The factor 1 − n supplies S^(−1/2) and du supplies S^(−1/4). Together with S^(−3/2) they give

D(S) ≈ S^(−9/4) G(r S^(1/2)),   (25)

G(x) = (1/2π) ∫ from −∞ to ∞ of (x + λ²/2) exp[−(x + λ²/2)²/2] dλ.

At x = 0 the substitution a = λ⁴/8 reduces the integral to a gamma function:

G(0) = (1/2π) ∫ from 0 to ∞ of λ² exp(−λ⁴/8) dλ = Γ(3/4)/(2^(3/4) π) = 0.232.   (26)

At the critical disorder the integrated distribution thus falls as S^(−9/4). The exponent is

τ + σβδ = 3/2 + 3/4 = 9/4,

the sum of the exponent at the critical field and the exponent of the field interval found in Section 6.

For fixed R < R_c the ratio n reaches 1 at u = −u_s instead. Put u = −u_s − ζ with ζ ≥ 0. Since dn/du = −un, we have 1 − n = u_s ζ to first order. The integral in (24) becomes

∫ from 0 to ∞ of u_s ζ exp(−S u_s² ζ²/2) dζ = 1/(u_s S),

so that for S → ∞

D(S) ≈ S^(−5/2)/(2πK u_s).   (27)

The exponent 9/4 therefore belongs to the critical disorder. At fixed R < R_c the tail has the exponent 5/2, and at fixed R > R_c it is cut off exponentially because n ≤ K < 1.

8. Illustration: nitrogen in a model silica aerogel

Represent the aerogel by a lattice of cells, each with z neighbours. Each cell is independently a pore with probability p, the porosity, and silica otherwise. A pore cell i is either empty (η_i = 0) or filled with condensed N₂ (η_i = 1). Two neighbouring filled cells attract each other with energy w, and a filled cell is attracted with energy yw by each of its k_i silica neighbours. At chemical potential μ the grand energy is

Ω = −w Σ_(neighbour pairs) η_i η_j − Σ_i (μ + y w k_i) η_i,

where the sums run over pore cells. As in (b), a cell fills or empties when that lowers Ω, and thermal activation is excluded from the model.

Substitute η_i = (1 + s_i)/2. Each pair term gives a coupling w/4 between the two spins and a field w/4 on each of them. Cell i has z − k_i pore neighbours, so its total field is

w(z − k_i)/4 + (μ + y w k_i)/2 = μ/2 + zw/4 + (2y − 1) w k_i/4.

The number k_i is binomial, with mean z(1 − p) and variance zp(1 − p). Two further assumptions define the mean-field model. The couplings of a cell to its pore neighbours, zp in number on average, are spread evenly over all pore cells. The k_i are replaced by independent Gaussian variables with the same mean and variance. The model then has the form (1) and (2), and for y > 1/2

J = zpw/4,   R = (2y − 1)(w/4) √(zp(1 − p)),   H = (μ − μ*)/2,   (28)

where μ* = −(zw/2)[1 + (2y − 1)(1 − p)]. The filled fraction of the pore space is θ = (1 + M)/2. Adsorption is the rising branch and desorption is the falling branch.

From (6) and (28),

K = [2zp/(π(1 − p))]^(1/2)/(2y − 1).

K increases with p and passes through 1 at the critical porosity

p_c = π(2y − 1)²/[2z + π(2y − 1)²].   (29)

Take the assumed parameters z = 6, w = 4 meV and y = 3. All values that follow are those of the model with these parameters. Equation (29) gives p_c = 0.867, and four porosities on the two sides of it give:

p | J (meV) | R (meV) | K
0.80 | 4.80 | 4.90 | 0.782
0.85 | 5.10 | 4.37 | 0.930
0.90 | 5.40 | 3.67 | 1.17
0.95 | 5.70 | 2.67 | 1.70

The first two samples have K < 1 and fill continuously and reversibly. Their branching ratio peaks at μ = μ*, where θ = 1/2 and n = K. There (17) and (19) give a mean avalanche of 4.58 cells and a cutoff of 35.8 cells for p = 0.80. For p = 0.85, closer to p_c, these grow to 14.4 and 395 cells.

The last two samples have K > 1. By (28) they fill abruptly at μ* + 2H_s and empty abruptly at μ* − 2H_s, so the loop has the width 4H_s in chemical potential. For p = 0.90, equations (9) to (11) give a width of 0.939 meV, and on adsorption θ jumps from 0.286 to 0.883. For p = 0.95 the width grows to 4.89 meV, and θ jumps from 0.151 to 0.995.

At p = p_c the loop closes, and (14) gives |θ − 1/2| ∝ |μ − μ*|^(1/3) near half filling. Over the whole adsorption run, the number of avalanches of 100 cells is 7.26 × 10⁻⁶ per pore cell by (23) with the distribution (18). The critical law G(0) S^(−9/4) gives 7.33 × 10⁻⁶ for the same size.